# Boron concentration step at a silicon-germanium interface in equilibrium

A silicon layer (layer 1) meets a coherently strained silicon-germanium layer (layer 2). At the anneal temperature $T$ boron can move, while the germanium profile is taken as fixed. We seek the ratio of the boron concentrations on the two sides once boron, electrons and holes are in equilibrium.

**Conventions.** The elementary charge is $q>0$, and $C$, $n$, $p$ are the concentrations of boron, electrons and holes. Boron is dilute, substitutional and fully ionized as $B^-$. Carriers obey Boltzmann statistics, with effective densities of states $N_c$ and $N_v$. Both layers are much thicker than the screening length, so each has a neutral plateau; $C_1$, $C_2$ and the other indexed densities refer to these plateaus.

The electrostatic potential $\phi$ is continuous at the interface. Any atomic-scale interface dipole is left out of $\phi$ and is included instead in the band discontinuities and in the chemical step $\Delta g$ defined below, because the boron ion crosses it too. The band discontinuities are differences of electron energy at equal $\phi$:

$$\Delta E_v=E_{v2}-E_{v1},\qquad \Delta E_c=E_{c2}-E_{c1}.$$

The electrochemical potential of ionized boron is

$$\mu=g-q\phi+kT\ln C ,$$

where the unit of concentration inside the logarithm is absorbed in $g$. The material-dependent $g$ contains bonding, strain and the exchange of boron with a host atom. Its step at equal $\phi$ is $\Delta g=g_2-g_1$. We write

$$m=e^{-\Delta g/kT},\quad v=\frac{\Delta E_v}{kT},\quad c=\frac{\Delta E_c}{kT},\quad \nu_v=\frac{N_{v2}}{N_{v1}},\quad \nu_c=\frac{N_{c2}}{N_{c1}}.$$

## (a) How does a potential step change the three densities?

*Let $y=q(\phi_2-\phi_1)/kT$ be the reduced potential step between the plateaus. Express $C_2$, $p_2$ and $n_2$ through the densities of layer 1.*

**Solution.** Equality of $\mu$ in the two layers reads

$$g_1-q\phi_1+kT\ln C_1=g_2-q\phi_2+kT\ln C_2 .$$

Collecting the logarithms gives $\ln(C_2/C_1)=-\Delta g/kT+y$, hence

$$C_2=mC_1e^{y}.$$

The sign is that of a negative ion: it gathers where $\phi$ is high.

For the carriers, equilibrium means a flat Fermi level $E_F$. The local band edges are $E_v-q\phi$ and $E_c-q\phi$, so

$$p=N_v e^{(E_v-q\phi-E_F)/kT},\qquad n=N_c e^{(E_F-E_c+q\phi)/kT}.$$

Dividing the layer 2 expressions by those of layer 1 cancels $E_F$:

$$p_2=\nu_v e^{v}p_1e^{-y},\qquad n_2=\nu_c e^{-c}n_1e^{y}.$$

A higher valence edge in layer 2 attracts holes; a positive $y$ repels them.

## (b) What fixes the potential step, and what is the boron ratio?

**Solution.** The plateaus are neutral, so $p_2=C_2+n_2$. With the results of (a),

$$\nu_v e^{v}p_1e^{-y}=\left(mC_1+\nu_c e^{-c}n_1\right)e^{y}.$$

Multiplying by $e^{y}$ and dividing by the bracket gives

$$e^{2y}=\frac{\nu_v e^{v}p_1}{mC_1+\nu_c e^{-c}n_1}.$$

Since $C_2/C_1=me^{y}$, the positive square root yields

$$\boxed{\frac{C_2}{C_1}=m\sqrt{\frac{\nu_v e^{v}\,p_1}{mC_1+\nu_c e^{-c}\,n_1}}}$$

The carriers of layer 1 follow from $p_1=C_1+n_1$ and $p_1n_1=n_{i1}^2$, where $n_{i1}$ is the intrinsic density. Eliminating $n_1$ gives $p_1^2-C_1p_1-n_{i1}^2=0$, whose positive root is

$$p_1=\frac{C_1}{2}+\sqrt{\frac{C_1^2}{4}+n_{i1}^2}.$$

An equivalent statement comes from multiplying $C_2$ by $p_2$, which removes $y$:

$$\frac{C_2p_2}{N_{v2}}=m\,e^{v}\,\frac{C_1p_1}{N_{v1}}.$$

The chemical and band factors do multiply here, but in the product of boron and hole densities, not in the boron concentration alone.

## (c) How does the ratio depend on doping?

**Solution.** In the strongly extrinsic limit $n_1\to0$ and $p_1\to C_1$, so

$$\frac{C_2}{C_1}\to m\sqrt{\frac{\nu_ve^v}{m}}=\sqrt{m\,\nu_v e^{v}} .$$

Each boron ion brings one hole. The energy gained by moving the pair is shared between two densities that rise together, hence the square root.

In the intrinsic limit $C_1\to0$ and $p_1=n_1=n_{i1}$, so

$$\frac{C_2}{C_1}\to m\sqrt{\frac{\nu_ve^{v}}{\nu_ce^{-c}}}=m\sqrt{\frac{\nu_v}{\nu_c}}\;e^{(v+c)/2}.$$

Boron is now too dilute to affect the potential. The carriers set $y$, through the shift of the gap centre and the densities of states, and boron responds with its full factor $m$.

Between the limits, put $r=p_1/n_1\ge1$ and $b=\nu_ce^{-c}$. Because $C_1=p_1-n_1$, dividing numerator and denominator by $n_1$ gives

$$\left(\frac{C_2}{C_1}\right)^2=m^2\nu_ve^v\,\frac{r}{m(r-1)+b}.$$

The derivative of the last fraction is

$$\frac{m(r-1)+b-mr}{[m(r-1)+b]^2}=\frac{b-m}{[m(r-1)+b]^2}.$$

At fixed temperature and material parameters, the ratio therefore falls steadily with doping if $m>b$, rises if $m<b$, and is independent of doping if $m=b$.

## (d) How strongly does each energy act, and can the two causes be separated?

**Solution.** First vary $m$ at fixed $C_1$ and fixed bands. From (a), $dC_2=C_2(d\ln m+dy)$, $dn_2=n_2\,dy$ and $dp_2=-p_2\,dy$. Neutrality requires $dp_2=dC_2+dn_2$:

$$-p_2\,dy=C_2\,d\ln m+(C_2+n_2)\,dy=C_2\,d\ln m+p_2\,dy .$$

Thus $dy=-(C_2/2p_2)\,d\ln m$, and

$$\frac{\partial\ln C_2}{\partial\ln m}=1-\frac{C_2}{2p_2}.$$

This runs from 1 in intrinsic material to 1/2 in strongly extrinsic material. The minus sign is the back-reaction of the field: added negative ions lower $\phi_2$ and so oppose further segregation.

Next vary $\Delta E_v$ at fixed $C_1$, $\Delta E_c$ and $m$. In the boxed formula $v$ appears only as $e^{v}$ under the root, so $C_2\propto e^{\Delta E_v/2kT}$ at every doping level within the model.

The separation into chemistry and bands depends on the potential reference. Add one energy $a$ to $\Delta g$, $\Delta E_v$ and $\Delta E_c$, and let $s=a/kT$. Then $m\to me^{-s}$, $e^{v}\to e^{v}e^{s}$ and $e^{-c}\to e^{-c}e^{-s}$. The denominator under the root gains $e^{-s}$ and the numerator $e^{s}$, so the root gains $e^{s}$, which cancels the $e^{-s}$ of the prefactor. The plateau ratio is unchanged; the shift is absorbed by $y\to y+s$. If $a$ is only a change of reference, the new $\phi$ jumps by $a/q$ at the interface. The local results in (e) therefore need the reference in which $\phi$ is continuous there. A value of $\Delta g$ is therefore usable only together with band offsets defined on the same potential reference.

## (e) Where does the concentration step lie?

*Take the same permittivity $\varepsilon$ in both layers. Find the potential at the interface.*

**Solution.** Let $\psi=q(\phi-\phi_1)/kT$, which is 0 deep in layer 1 and $y$ deep in layer 2. By (a), in layer $j$

$$C+n=A_je^{\psi},\qquad p=B_je^{-\psi},$$

$$A_1=B_1=p_1,\qquad A_2=mC_1+\nu_ce^{-c}n_1,\qquad B_2=\nu_ve^{v}p_1 .$$

Here $A_1=C_1+n_1=p_1$ by neutrality. With $l_B=q^2/(4\pi\varepsilon kT)$, Poisson's equation $\phi''=-q(p-n-C)/\varepsilon$ becomes

$$\psi''=4\pi l_B\left(A_je^{\psi}-B_je^{-\psi}\right).$$

Multiply by $\psi'$ and integrate from the plateau, where $\psi'=0$. The plateau value of $A_je^{\psi}+B_je^{-\psi}$ is $C_j+n_j+p_j=2p_j$, so

$$\tfrac12\psi'^2=4\pi l_B\left(A_je^{\psi}+B_je^{-\psi}-2p_j\right).$$

With equal permittivities and no further interface charge, $\psi'$ is continuous. Equating the two sides at the interface, with $z=e^{\psi_0}$, gives

$$(A_2-A_1)z+\frac{B_2-B_1}{z}=2(p_2-p_1).$$

This is a quadratic equation for $z$. To choose the root, rewrite Poisson's equation as $\psi''=8\pi l_Bp_1\sinh\psi$ in layer 1 and $\psi''=8\pi l_Bp_2\sinh(\psi-y)$ in layer 2. Each solution relaxes monotonically to its plateau. For $y>0$, a value $\psi_0>y$ would need a rising potential in layer 1 and a falling one in layer 2; $\psi_0<0$ would need the reverse. Both contradict continuity of the slope, so $0<\psi_0<y$. For $y<0$ the same argument gives $y<\psi_0<0$. Going from $0$ to $y$, the squared slope required by layer 1 grows from zero while that required by layer 2 falls to zero, so exactly one root lies between them.

For small deviations the hyperbolic sine is linear, and the screening length is $\lambda_j=(8\pi l_Bp_j)^{-1/2}$. Mobile boron is included in it.

The boron concentrations on the two faces are $C_1e^{\psi_0}$ and $mC_1e^{\psi_0}$. The sharp jump is $m$; the rest of the plateau ratio is spread over the two space-charge layers.

## (f) Evaluate the step for Si/Si$_{0.8}$Ge$_{0.2}$ at 900 °C

*Use $C_1=1.00\times10^{19}$ cm$^{-3}$, $kT=0.1011$ eV, $\Delta E_v=0.15$ eV, $\Delta E_c=-0.02$ eV, $\Delta g=-0.03$ eV and $n_{i1}=4.18\times10^{18}$ cm$^{-3}$. In units of $10^{19}$ cm$^{-3}$, $N_{v1}=24$, $N_{c1}=22$, $N_{v2}=19$, $N_{c2}=20$.*

**Solution.** The band data are rough typical values, and $\Delta g$ is a chosen model value. They give $m=1.345$, $e^{v}=4.410$, $e^{-c}=1.219$, $\nu_v=0.792$ and $\nu_c=0.909$. In units of $10^{19}$ cm$^{-3}$,

$$p_1=0.5+\sqrt{0.25+0.418^2}=1.152,\qquad n_1=0.152 .$$

The denominator under the root is $1.345+0.909\times1.219\times0.152=1.513$, and the numerator is $0.792\times4.410\times1.152=4.02$. Therefore

$$\frac{C_2}{C_1}=1.345\sqrt{\frac{4.02}{1.513}}=1.345\times1.630=2.19,$$

so $C_2=2.19\times10^{19}$ cm$^{-3}$. The potential step is $kT\ln(1.630)/q=49$ mV, and it reduces the valence-edge step between the plateaus from 0.150 to 0.101 eV.

The extrinsic and intrinsic limits are 2.17 and 2.39. The ratio falls with doping, as (c) requires, because $m=1.345$ exceeds $b=1.108$. Chemistry alone ($v=c=0$, $\nu_v=\nu_c=1$) would give 1.18, less than $m$ because of the opposing field. Bands alone ($m=1$) would give 1.86. The product $m\nu_ve^v=4.70$ is the ratio of $Cp$ in the two layers, not of the boron concentrations.

As a test by another route, the free energy of two equal neutral layers was minimized numerically over the boron split and the number of electron-hole pairs. Five cases, with summed concentrations $C_1+C_2$ from $0.5$ to $3.2\times10^{19}$ cm$^{-3}$, included chemistry alone, bands alone and a case with $m=0.5$. The largest difference from the formula, relative to the formula, was $7\times10^{-8}$.

For the interface, $p_2=2.467$ in the same units, and (e) becomes

$$0.361z+\frac{2.87}{z}=2.63 .$$

The root between 1 and 1.630 is $z=1.336$, or 29 mV. Boron rises from 1.00 to 1.34 in the silicon, jumps to 1.80, and rises to 2.19 in the SiGe. With relative permittivity 12, the screening lengths are 1.7 nm in Si and 1.2 nm in SiGe. Both are shorter than the mean distance between boron ions, $C^{-1/3}=4.6$ and 3.6 nm in the plateaus. The profile near the interface is therefore a mean-field estimate, in which the charge of the separate ions is smeared out. The thermal wavelength of the holes, estimated as $(2/N_v)^{1/3}\approx2$ nm, also exceeds both screening lengths, so treating the holes as local classical particles is a further approximation in this profile. The plateau ratio does not depend on the shape of the profile.

## (g) What should a continuum diffusion simulation use?

**Solution.** The flux that vanishes in equilibrium is

$$J=-\frac{DC}{kT}\frac{\partial\mu}{\partial x}.$$

In neutral, uniform material with a flat Fermi level, the hole formula in (a) gives $-q\phi=\text{const}+kT\ln p$. Hence $\mu=\text{const}+kT\ln(Cp)$, and

$$J=-D\left(1+C\frac{d\ln p}{dC}\right)\frac{\partial C}{\partial x}.$$

With $S=\sqrt{C^2+4n_i^2}$ we have $p=(C+S)/2$ and $dS/dC=C/S$. Thus $dp/dC=(1+C/S)/2=p/S$, and

$$J=-D\left(1+\frac{C}{\sqrt{C^2+4n_i^2}}\right)\frac{\partial C}{\partial x}.$$

The bracket is 1.77 for the silicon plateau of (f). It tends to 2 when holes fully follow the ions.

There are two consistent treatments of the interface. If the grid does not resolve the screening length and neutrality is imposed, the jump condition is the $Cp/N_v$ relation of (b). If Poisson's equation is resolved, the local jump is $m$ and the field supplies the rest. Imposing the full plateau ratio as a local jump while also resolving the field would include the field both in the jump and in Poisson's equation; with the data of (f) the plateau ratio would come out as 2.86 instead of 2.19.

In the resolved form, let $\alpha=e^{\psi}$ in Si and $\alpha=me^{\psi}$ in SiGe. Between neighbouring grid points a distance $h$ apart, with $d=\ln(\alpha_{i+1}/\alpha_i)$, take

$$J_{i+1/2}=-\frac Dh\left(C_{i+1}e^{-d/2}-C_ie^{d/2}\right).$$

This vanishes when $C_{i+1}/C_i=e^{d}$, that is, when $C\propto\alpha$, so the jump $m$ emerges without a separate boundary law.

Solved together with Poisson's equation for 20 nm of each material, this flux describes the approach to equilibrium. Boron starts uniform at $1.00\times10^{19}$ cm$^{-3}$ and is held there at the outer Si end; the outer SiGe end is closed. With a rough constant $D=2\times10^{-15}$ cm$^2$/s, taken equal in both layers, the concentration at the closed end is about 1.2, 1.8 and $2.2\times10^{19}$ cm$^{-3}$ after 600, 3600 and 14,400 s. The long-time ratio is 2.19 and the interface potential 29 mV, in agreement with (b) and (e).

## (h) How far can the number be trusted?

**Solution.** Each estimate below changes one assumption at fixed total $C_1$; the percentages are relative to 2.19.

Fermi-Dirac carriers give 2.16, a change of about $-1\%$. Site filling is negligible: boron occupies $4\times10^{-4}$ of the lattice sites in the SiGe.

Coulomb correlation matters more. In Debye-Hückel theory each charge gains an energy $-kT\,l_B/2\lambda$, which is larger in the more heavily doped SiGe and so draws in more boron. The ratio becomes 2.80, or $+27\%$. However, $l_B/\lambda_2$ is 1.0 at the densities of (f) and 1.2 at the corrected densities, whereas the theory requires a small value, so this shows the possible size of the effect and is not a reliable correction.

Neutral boron is also uncertain. For a binding energy $E_b=0.045$ eV and a fourfold-degenerate bound state, the neutral-to-ionized ratio is $4w\,p/N_v$. The same values are used in both layers, although strain splits the valence edge and the bound state in the SiGe; a lower effective degeneracy there would reduce the two ratios that follow. The full weight $w=e^{E_b/kT}$ gives a total-boron ratio of 2.96. The Planck-Larkin weight $w=e^{E_b/kT}-1-E_b/kT$, which removes the two leading terms at weak binding, gives 2.27. Since $kT$ is more than twice $E_b$, a sharply defined bound state is doubtful and the full weight is a questionable choice. Correlation and binding both describe attraction between holes and ions, so their changes must not be added. These changes, of up to about a third, show that both decimals of 2.19 belong to the model, not to a real wafer.

**Comparison with real layers.** A germanium fraction of 20%, boron near $10^{19}$ cm$^{-3}$ and layers of tens of nanometres or less are in the range of SiGe bipolar transistor bases. The number 2.19 does not carry over to such a base, because the silicon next to it is donor-doped. With fixed ionized donors $N_D$ in layer 1, neutrality reads $p_1+N_D=C_1+n_1$. The boxed formula still holds with these $p_1$ and $n_1$, and at $C_1=10^{19}$ cm$^{-3}$ it gives 1.21 for $N_D=10^{19}$ cm$^{-3}$ and 0.61 for $N_D=2\times10^{19}$ cm$^{-3}$, so the segregation can reverse. Very thin layers have no plateau: a SiGe layer between boron-doped silicon reaches 2.18 at its centre for 10 nm, 2.09 for 5 nm and 1.96 for 3 nm. Hours at 900 °C are far more than such a device normally receives, so equilibrium should not be taken for granted there: after 600 s the calculated concentration at the closed end is still 43% below its final value. If $D$ grows in proportion to $p/n_i$ in both layers, the silicon value is 2.8 times larger and the closed end reaches $1.45\times10^{19}$ cm$^{-3}$ after 600 s instead of $1.24\times10^{19}$. Against this, boron diffuses several times more slowly in strained SiGe than in silicon. With $D$ five times smaller in the SiGe, the value after 600 s is $1.03\times10^{19}$ cm$^{-3}$, or $1.15\times10^{19}$ with the $p/n_i$ factor included. The times in (g) are therefore orders of magnitude only. A long anneal can also relax the strain: without a cap, the 20 nm layer of (g) is thicker than the equilibrium critical thickness, which is of order 10 nm at this germanium fraction, so its coherent strain is an assumption. An error or change of $\pm0.03$ eV in $\Delta E_v$ alone, at fixed $\Delta E_c$ and $\Delta g$, moves the ratio to 2.54 or 1.89. Finally, with a rough germanium interdiffusivity of $10^{-17}$ cm$^2$/s, the intermixing length $2\sqrt{D_{\rm Ge}t}$ is 3.8 nm after one hour. That exceeds both screening lengths and would smear the sharp jump, while the plateau formula still applies wherever the plateau compositions survive. The full set of values is in the numerical output.

## Computed values

```
Temperature: 1173.15 K
Thermal energy kT: 0.1011 eV
Si band gap: 0.810 eV
Valence edge step dEv: 0.150 eV
Conduction edge step dEc: -0.020 eV
Chemical energy step dg: -0.030 eV
Nv in Si: 2.400e+20 cm^-3
Nc in Si: 2.200e+20 cm^-3
Nv in SiGe: 1.900e+20 cm^-3
Nc in SiGe: 2.000e+20 cm^-3
Intrinsic density in Si: 4.183e+18 cm^-3
Intrinsic density in SiGe: 8.226e+18 cm^-3
Chemical factor m: 1.345
Valence factor exp(dEv/kT): 4.410
Conduction factor exp(-dEc/kT): 1.219
Boron in Si, C1: 1.000e+19 cm^-3
Holes in Si, p1: 1.152e+19 cm^-3
Electrons in Si, n1: 1.519e+18 cm^-3
Boron ratio C2/C1: 2.193
Boron in SiGe, C2: 2.193e+19 cm^-3
Holes in SiGe, p2: 2.467e+19 cm^-3
Potential step, SiGe minus Si: 49.4 mV
Valence edge step between plateaus: 0.101 eV
Ratio, strongly extrinsic limit: 2.167
Ratio, intrinsic limit: 2.388
Ratio, chemistry only: 1.180
Ratio, bands only: 1.855
Unscreened product m*nu_v*exp(v): 4.697
Slope dlnC2/dlnm: 0.556
Largest relative error, free energy test: 6.8e-08
Relative permittivity: 12.0
Screening length in Si: 1.71 nm
Screening length in SiGe: 1.17 nm
Interface potential, first integral: 29.3 mV
Interface potential, transient: 29.3 mV
Boron at interface, Si face: 1.336e+19 cm^-3
Boron at interface, SiGe face: 1.798e+19 cm^-3
Thickness of each layer: 20.0 nm
Boron diffusivity D: 2.0e-15 cm^2/s
Field enhancement of D in Si: 1.767
Boron at closed SiGe end after 600 s: 1.242e+19 cm^-3
Boron at closed SiGe end after 3600 s: 1.818e+19 cm^-3
Boron at closed SiGe end after 14400 s: 2.177e+19 cm^-3
Final transient ratio: 2.193
Ratio with Fermi-Dirac carriers: 2.162
Ratio with Debye-Hueckel terms: 2.796
Bjerrum length / SiGe screening length: 1.018
Acceptor binding energy: 0.045 eV
Total-boron ratio, Planck-Larkin neutrals: 2.274
Total-boron ratio, full-weight neutrals: 2.959
Ratio for dEv lower by 0.03 eV: 1.891
Ratio for dEv higher by 0.03 eV: 2.544
Assumed Ge interdiffusivity: 1.0e-17 cm^2/s
Ge intermixing length 2*sqrt(D*t), 3600 s: 3.8 nm
Hole ratio p1/ni1 in Si: 2.754
Boron site fraction in SiGe: 4.4e-04
```
